# Stress needed to turn a magnetization against uniaxial anisotropy

A thin magnetic film element has a uniform magnetization of fixed magnitude $M$. Its direction is the unit vector $\mathbf m$, which the shape of the element holds in the film plane. One in-plane line, the $x$ axis, is the easy axis. With $\theta$ the angle of $\mathbf m$ from $x$, the anisotropy energy per volume is $K\sin^2\theta$, with $K=3\ \mathrm{kJ/m^3}$. The material is elastically isotropic. Its magnetostriction is also isotropic, with saturation value $\lambda=+2\times10^{-5}$: this is the relative elongation along $\mathbf m$ when the material goes from a state with randomly oriented moments to full magnetization. Tensile stress and elongation count as positive. Temperature and magnetic field are left out until parts (f) and (g).

## (a) The magnetostrictive strain

**Question.** Find the magnetostrictive strain along a direction $\mathbf n$ that makes an angle $\varphi$ with $\mathbf m$. Take the strain to be of second order in the components of $\mathbf m$.

**Answer.** Reversing $\mathbf m$ reverses all the atomic moments and leaves the strain unchanged, so only even orders occur. In an isotropic material the only symmetric tensors of second order that can be built from $\mathbf m$ are $m_im_j$ and $\delta_{ij}$. Hence

$$\varepsilon_{ij}=A\,m_im_j+C\,\delta_{ij}.$$

In the random reference state the average of $m_im_j$ is $\delta_{ij}/3$, because the three squares are equal on average and add up to one. The average strain of that state is zero by definition, so $A/3+C=0$ and $C=-A/3$. The strain along $\mathbf n$ is then

$$\varepsilon(\varphi)=\sum_{ij}n_i\varepsilon_{ij}n_j=A\left(\cos^2\varphi-\tfrac13\right).$$

At $\varphi=0$ this must equal $\lambda$. Thus $2A/3=\lambda$, $A=3\lambda/2$, and

$$\varepsilon(\varphi)=\tfrac32\lambda\left(\cos^2\varphi-\tfrac13\right).$$

Across the magnetization the strain is $-\lambda/2$. When $\mathbf m$ turns by 90°, from across a fixed direction to along it, the relative length in that direction therefore changes by $3\lambda/2$, and it is through this change that a stress can do work.

## (b) The energy under stress

**Question.** A uniaxial stress $\sigma$ acts along $\mathbf n$. Find the part of the energy that depends on $\mathbf m$. Apply it to tension across the easy axis and to compression along it.

**Answer.** Let $e$ be the purely elastic strain along $\mathbf n$ and $Y$ Young's modulus. The total strain is $e+\varepsilon(\varphi)$. At fixed stress the quantity to be minimized is the stored elastic energy minus the work done by the load:

$$G=\tfrac12Ye^2-\sigma\,[e+\varepsilon(\varphi)].$$

The condition $\partial G/\partial e=0$ gives $e=\sigma/Y$. Inserting it,

$$G=\frac{\sigma^2}{2Y}-\frac{\sigma^2}{Y}-\sigma\varepsilon(\varphi)=-\frac{\sigma^2}{2Y}-\sigma\varepsilon(\varphi).$$

The first term does not depend on $\mathbf m$, since $Y$ is the same for all directions. The rest is

$$E_\sigma=-\tfrac32\lambda\sigma\cos^2\varphi+\text{constant}.$$

For $\lambda>0$, tension favours a magnetization along the stress axis, where the material is longest.

If the stress acts across the easy axis, along $y$, then $\varphi=90^\circ-\theta$ and $\cos^2\varphi=\sin^2\theta$. The total energy is

$$E=\left(K-\tfrac32\lambda\sigma\right)\sin^2\theta+\text{constant}.$$

If it acts along the easy axis, then $\varphi=\theta$. Writing $\cos^2\theta=1-\sin^2\theta$ gives

$$E=\left(K+\tfrac32\lambda\sigma\right)\sin^2\theta+\text{constant}.$$

For compression, $\sigma=-|\sigma|$, and the bracket becomes $K-\tfrac32\lambda|\sigma|$. Both loadings thus oppose $K$ equally. The opposite signs of stress strengthen the easy axis. For a material with $\lambda<0$ the roles of tension and compression are exchanged.

## (c) The threshold

**Question.** Calculate the stress magnitude above which the magnetization turns by 90°. What happens at the threshold itself, and can the stress reverse the magnetization?

**Answer.** With a stress of the helpful sign, the coefficient of $\sin^2\theta$ is $K-\tfrac32|\lambda\sigma|$. While it is positive, the minima are at $\theta=0$ and $180^\circ$. When it is negative, they are at $\theta=\pm90^\circ$. The sign changes at

$$\sigma_c=\frac{2K}{3|\lambda|}=\frac{2\times3000\ \mathrm{J/m^3}}{3\times2\times10^{-5}}=1.0\times10^8\ \mathrm{Pa}=100\ \mathrm{MPa}.$$

The units agree because $1\ \mathrm{J/m^3}=1\ \mathrm{N/m^2}=1\ \mathrm{Pa}$.

At 50 MPa half of the anisotropy is left, $1.5\ \mathrm{kJ/m^3}$, and the direction has not moved. At 99 MPa the coefficient is still positive, $0.03\ \mathrm{kJ/m^3}$. At 101 MPa it is $-0.03\ \mathrm{kJ/m^3}$ and the minimum lies at 90°. At 100 MPa the in-plane energy is flat and no direction is preferred. The calculated value is therefore a threshold that must be exceeded.

The energy contains $\mathbf m$ in even powers only, so $\mathbf m$ and $-\mathbf m$ have equal energy at every stress. From $\theta=0$ the magnetization may go to $+90^\circ$ or $-90^\circ$, and after unloading from either it may fall to $0$ or $180^\circ$. Applied and removed slowly, this aligned stress gives a 90° rotation, but it does not select a reversed final state. The argument concerns energy minima only. With weak damping the magnetization overshoots 90° after a fast rise of the stress, in either sense of rotation, and a sub-nanosecond pulse ended at the right moment can leave it reversed without any field.

## (d) A misaligned stress

**Question.** The axis of a tensile stress lies at an angle $\beta$ to the easy axis, with $0<\beta<90^\circ$. Find the equilibrium angle. Evaluate it for $\beta=85^\circ$ at 50, 100, 120 and 200 MPa.

**Answer.** Let $S=\tfrac32\lambda\sigma$. The angle between $\mathbf m$ and the stress is $\theta-\beta$, so

$$E=K\sin^2\theta-S\cos^2(\theta-\beta).$$

With $\sin^2u=(1-\cos2u)/2$ and $\cos^2u=(1+\cos2u)/2$,

$$E=\text{constant}-\tfrac12\left[K\cos2\theta+S\cos(2\theta-2\beta)\right].$$

Expanding the second cosine, the bracket is

$$(K+S\cos2\beta)\cos2\theta+S\sin2\beta\,\sin2\theta=R\cos(2\theta-2\theta_0),$$

where $R\cos2\theta_0=K+S\cos2\beta$ and $R\sin2\theta_0=S\sin2\beta$. The energy is lowest at $\theta=\theta_0$, and equally at $\theta_0+180^\circ$. Hence

$$\tan2\theta_0=\frac{S\sin2\beta}{K+S\cos2\beta},$$

with $2\theta_0$ between 0 and 180°, because its sine is positive.

At the ideal threshold $S=K$, the identities $\sin2\beta=2\sin\beta\cos\beta$ and $1+\cos2\beta=2\cos^2\beta$ give $\tan2\theta_0=\tan\beta$, so $\theta_0=\beta/2$. For $\beta=85^\circ$ this is 42.5°.

At 120 MPa, $S=1.2K$. With $\sin170^\circ=0.174$ and $\cos170^\circ=-0.985$, the numerator is $0.208K$ and the denominator $-0.182K$. The angle $2\theta_0$ lies in the second quadrant, at 131°, and $\theta_0=65.5^\circ$. In the same way 50 MPa gives 4.9° and 200 MPa gives 80.1°. These two mirror each other: exchanging $K$ and $S$ exchanges the two axes, so $\theta_0$ becomes $\beta-\theta_0$, and $85^\circ-4.9^\circ=80.1^\circ$.

A misalignment of 5° thus replaces the jump by a gradual turn, and at 100 MPa the turn is half complete. It also fixes the sense of rotation. When the stress is slowly removed, $\theta_0$ returns continuously to zero, so without thermal agitation the original state comes back.

## (e) Strain from a piezoelectric plate

**Question.** The film is bonded to a much thicker piezoelectric plate. Assume that the film follows the plate completely, so that the plate fixes its in-plane strains $e_x$ and $e_y$, measured from the state at zero voltage. Find the difference $e_y-e_x$ needed to cancel $K$. Take $Y=160$ GPa, Poisson's ratio $\nu=0.3$, a difference $d=2500$ pm/V between the two in-plane piezoelectric coefficients, and a plate 0.5 mm thick. What field and voltage are needed if the response is linear?

**Answer.** The elastic strain is now the total strain $e_{ij}$ minus the magnetostrictive strain $\varepsilon_{ij}$. For an isotropic solid with shear modulus $\mu$ and second elastic constant $\Lambda$, the energy density is

$$u=\tfrac12\Lambda\Big[\sum_i(e_{ii}-\varepsilon_{ii})\Big]^2+\mu\sum_{ij}(e_{ij}-\varepsilon_{ij})^2.$$

From (a), $\sum_i\varepsilon_{ii}=\tfrac32\lambda(1-1)=0$, so the first term contains no magnetostriction. In the second, $\sum\varepsilon_{ij}^2=\tfrac94\lambda^2(1-\tfrac23+\tfrac13)=\tfrac32\lambda^2$ is constant. The coupling is left:

$$-2\mu\sum_{ij}e_{ij}\varepsilon_{ij}=-3\mu\lambda\Big(\sum_{ij}e_{ij}m_im_j-\tfrac13\sum_ie_{ii}\Big).$$

The film is free to relax normal to its plane. For every in-plane $\mathbf m$ the normal magnetostrictive strain is the same, $-\lambda/2$, and no out-of-plane shear is produced. The relaxed normal strain therefore does not depend on $\theta$. What remains is

$$-3\mu\lambda(e_x\cos^2\theta+e_y\sin^2\theta)=\text{constant}-3\mu\lambda(e_y-e_x)\sin^2\theta.$$

It cancels $K\sin^2\theta$ when $3\mu\lambda(e_y-e_x)=K$. With $\mu=Y/[2(1+\nu)]$,

$$(e_y-e_x)_c=\frac{2K(1+\nu)}{3\lambda Y}=\frac{\sigma_c(1+\nu)}{Y}=\frac{10^8\times1.3}{1.6\times10^{11}}=8.12\times10^{-4}.$$

This agrees with the uniaxial case, in which a stress $\sigma$ along $y$ gives $e_y=\sigma/Y$ and $e_x=-\nu\sigma/Y$. As long as $\mathbf m$ stays in the plane, an equal strain in both directions has no effect on its direction in this model.

The field is $8.12\times10^{-4}/(2.5\times10^{-9}\ \mathrm{m/V})=3.25\times10^5$ V/m, or 3.25 kV/cm. Across 0.5 mm this is about 162 V. The easy axis must lie along the plate direction with the smaller algebraic strain, so that $e_y-e_x$ is positive.

## (f) A stray magnetic field

**Question.** A neighbouring magnet produces a field $B=0.5$ mT along $+x$. Take $M=1200$ kA/m and an aligned stress. At what stress does the state $\theta=0$ lose stability, and what happens to the state $\theta=180^\circ$?

**Answer.** The energy is

$$E=(K-S)\sin^2\theta-MB\cos\theta.$$

Near $\theta=0$, $\sin^2\theta\approx\theta^2$ and $\cos\theta\approx1-\theta^2/2$, so the quadratic term is $(K-S+MB/2)\theta^2$. Stability is lost at $S=K+MB/2$. Since $S=\tfrac32\lambda\sigma$, the threshold rises by

$$\Delta\sigma=\frac{MB/2}{3\lambda/2}=\frac{MB}{3\lambda}=\frac{1.2\times10^6\times5\times10^{-4}}{6\times10^{-5}}\ \mathrm{Pa}=10\ \mathrm{MPa},$$

to 110 MPa. Beyond it the rotation is gradual. Setting

$$\frac{dE}{d\theta}=\sin\theta\,[2(K-S)\cos\theta+MB]=0$$

gives $\cos\theta=MB/[2(S-K)]$. At 120 MPa, $S-K=0.2K=600\ \mathrm{J/m^3}$, and $MB=600\ \mathrm{J/m^3}$ as well. Then $\cos\theta=1/2$ and $\theta=60^\circ$.

Near $\theta=180^\circ$ the field term has the opposite sign, and the quadratic coefficient is $K-S-MB/2$. That state becomes unstable at 90 MPa. Between 90 and 110 MPa the bracket in $dE/d\theta$ has no zero, so the energy falls all the way from 180° to 0. Here a small field supplies the direction that a slowly varied stress cannot, and a full reversal becomes possible without timing a pulse.

## (g) Thermal agitation

**Question.** The element is a disc 100 nm wide and 5 nm thick at $T=300$ K. Find the equilibrium average of $\sin^2\theta$ under an aligned stress without a field. What stress makes it 0.9?

**Answer.** The shape energy that opposes a tilt out of the plane is, in the thin-film limit, $\mu_0M^2/2=905\ \mathrm{kJ/m^3}$, with $\mu_0$ the magnetic constant. This is about 300 times $K$; for the finite disc the demagnetizing factors, about 0.88 along the axis and 0.06 in the plane, reduce it to about $740\ \mathrm{kJ/m^3}$, some 250 times $K$. Multiplied by the volume of the disc, it is several thousand times the thermal energy, so $\mathbf m$ stays close to the plane and the average can be taken over $\theta$ alone. With volume $V$ and Boltzmann's constant $k$, the weight of an angle is

$$e^{a\sin^2\theta}=e^{a/2}e^{-(a/2)\cos2\theta},\qquad a=\frac{(S-K)V}{kT}.$$

The modified Bessel functions are

$$I_n(z)=\frac1{2\pi}\int_0^{2\pi}\cos(nu)\,e^{z\cos u}\,du.$$

Put $u=2\theta+180^\circ$, so that $\cos2\theta=-\cos u$. The average of $\cos2\theta$ is then $-I_1(a/2)/I_0(a/2)$, and from $\sin^2\theta=(1-\cos2\theta)/2$,

$$\langle\sin^2\theta\rangle=\frac12\left[1+\frac{I_1(a/2)}{I_0(a/2)}\right].$$

At the ideal threshold $a=0$, $I_1(0)=0$ and the average is 1/2, as a flat energy requires. An average of 0.9 needs $I_1/I_0=0.8$; numerical root finding gives $a=5.74$.

The volume is $\pi(100)^2\times5/4=39\,270\ \mathrm{nm^3}$, which gives $KV/kT=28.4$. Since $S/K=\sigma/\sigma_c$, we have $a=28.4\,(\sigma/\sigma_c-1)$, and the extra stress is

$$\Delta\sigma=\frac{5.74}{28.4}\times100\ \mathrm{MPa}\approx20\ \mathrm{MPa}.$$

The required stress is about 120 MPa. Because $I_1$ is odd and $I_0$ even, the average is 0.1 at about 80 MPa. The sharp threshold has become a transition some 40 MPa wide. Written out, $\Delta\sigma=2akT/(3\lambda V)$. The width does not depend on $K$, and it shrinks in proportion to $1/V$ as long as the magnetization remains uniform.

## (h) The result beside a real device

**Question.** Compare the model with a CoFeB element on a (011)-cut PMN-PT crystal. Which assumptions matter most?

**Answer.** The values of $\lambda$, $M$, $Y$, $\nu$ and $d$ used here are rough figures for this pair of materials; $K$ depends strongly on film growth and element shape. The coercive field of such a crystal is roughly a few kV/cm, comparable with the calculated 3.25 kV/cm. The linear estimate therefore assumes a crystal already poled and a field applied along that poling direction. A field against it could switch the ferroelectric domains, and then a constant $d$ no longer describes the strain.

The assumption of uniform strain also fails near the free edge of the disc, where the film can relax. The rim within one thickness of the edge already covers $1-(90/100)^2=19\%$ of the area, and the relaxed zone can be wider than that. The plate stretches the film through shear forces at the interface. If the crystal is softer than the film, it gives way near the edge instead of stretching the film fully, and the softer it is, the farther this zone reaches inward. The uniform magnetization responds to the mean strain. If the disc takes up on average a fraction $f$ of the plate's strain difference, the required plate field rises by the factor $1/f$, as long as the plate's strain stays proportional to the field; for example, $f=0.5$ would double it to 6.5 kV/cm. Treating the disc as a thin membrane on an isotropic half-space gives $f$ of about 0.8, 0.65 and 0.4 for plate moduli of 160, 60 and 20 GPa, so the loss is sizeable even at equal stiffness. A reliable $f$ needs an elastic calculation with the anisotropic stiffness of the actual crystal.

Uniform magnetization is an assumption too. In a disc of this size a vortex, in which the moments circle around the centre, has the lower energy if the exchange stiffness of the film is below roughly 15 to 20 pJ/m, by a simple estimate with a trial core profile. This lies within the range usual for CoFeB, so the uniform state of this disc is marginal. The results here apply only while the disc stays in the uniform state.

For this small disc, an average of 0.9 under thermal agitation raises the required stress by about 20%. The chosen stray field shifts the onset of rotation by only 10%, but reaching $\sin^2\theta=0.9$ costs more: $\cos\theta=MB/[2(S-K)]=\sqrt{0.1}$ gives about 132 MPa without thermal agitation, and the thermal average at 300 K in this field reaches 0.9 only at about 144 MPa. Incomplete strain transfer raises the required plate field as well, and on a soft crystal it can be the largest of the three corrections. The 100 MPa is thus the ideal threshold, and an operating stress needs a margin above it. Storage sets a further condition. If the attempt time is taken as 1 ns, a barrier of $28.4\,kT$ gives a mean waiting time of about $10^{-9}\,e^{28.4}\ \mathrm{s}\approx2\times10^3$ s, less than an hour. Ten years would need a barrier near $40\,kT$. Raising $K$ to reach it at fixed volume would raise $\sigma_c$ by the same factor, $40/28.4$, to about 140 MPa.
